# Takeuchi normalisation of threshold variability, in ten problems

I work with an n-channel MOSFET on a p-type body. The depth $x$ runs from the dielectric interface into the body, $q>0$ is the elementary charge, and source and body are grounded. My premises are these:

- The acceptors are fully ionised, with mean density $N$ that is uniform in depth unless I say otherwise.
- The depletion approximation holds, with a sharp edge at $x=W_d$, and the electrostatics is one-dimensional.
- Threshold is the gate voltage at which the surface potential reaches $2\phi_B$, where $\phi_B=(k_BT/q)\ln(N/n_i)$ is set by the mean density and $n_i$ is the intrinsic density.
- The inversion charge is left out of the charge balance at threshold, and the channel is a sheet at $x=0$.
- The random placement of acceptors is the one source of variation in the model.

The gate area is $LW$, and $C_{ox}$ is the capacitance per area between gate and channel sheet.

## Problem 1. The threshold and its depletion part

**Task.** Find $V_T$ and isolate the part that carries the dopant charge.

**Solution.** By Gauss's law the field at depth $x$ is $(q/\varepsilon_s)\int_x^{W_d}N\,dx'$, with $\varepsilon_s$ the permittivity of the body. I integrate the field over the depletion layer and exchange the order of integration:

$$\psi_s=\frac{q}{\varepsilon_s}\int_0^{W_d}xN\,dx=\frac{qNW_d^2}{2\varepsilon_s}.$$

Setting $\psi_s=2\phi_B$ gives

$$W_d=\sqrt{\frac{4\varepsilon_s\phi_B}{qN}}.$$

The gate voltage is the sum of the flat-band voltage $V_{FB}$, the surface potential and the drop across the dielectric. The drop is the depletion charge per area divided by $C_{ox}$, so

$$V_T=V_{FB}+2\phi_B+\frac{qNW_d}{C_{ox}}.$$

I define $V_0=-(V_{FB}+2\phi_B)$ and obtain

$$V_T+V_0=\frac{qNW_d}{C_{ox}}.$$

The sum $V_T+V_0$ is therefore the dielectric voltage drop caused by the depletion charge.

## Problem 2. One extra sheet of acceptors

**Task.** I add a small areal density $D$ of acceptors at depth $x<W_d$, spread evenly over the gate area. By how much does $V_T$ move?

**Solution.** The surface potential at threshold stays at $2\phi_B$, so the depletion edge has to move to a new position $W'$. The condition is

$$\frac{N W'^2}{2}+xD=\frac{N W_d^2}{2},\qquad W'=\sqrt{W_d^2-\frac{2xD}{N}}.$$

The depletion charge per area has magnitude $q(NW'+D)$. To first order in $D$ the edge moves by $-xD/(NW_d)$, which removes the charge $qxD/W_d$. What remains of the added charge is $qD(1-x/W_d)$, and hence

$$\delta V_T=\frac{q}{C_{ox}}\left(1-\frac{x}{W_d}\right)D.$$

An acceptor at the interface counts in full. An acceptor at the depletion edge has weight zero, because the retreat of the edge cancels its charge.

## Problem 3. From single acceptors to a variance

**Task.** The acceptors sit at independent random positions. Find the standard deviation $\sigma_{VT}$.

**Solution.** I cut the depletion layer into slabs of thickness $dx$. The number of acceptors in a slab is Poisson distributed with mean $N\,LW\,dx$, and different slabs are independent. A Poisson variable has a variance equal to its mean. I take the threshold to respond to the density averaged over the gate area, so I divide the number fluctuation by $LW$:

$$\mathrm{var}(D)=\frac{N\,LW\,dx}{(LW)^2}=\frac{N\,dx}{LW}.$$

Each slab contributes with the square of its weight from Problem 2, and independent variances add:

$$\sigma_{VT}^2=\frac{q^2}{C_{ox}^2}\,\frac{N}{LW}\int_0^{W_d}\left(1-\frac{x}{W_d}\right)^2dx.$$

The integral equals $W_d/3$. The result is

$$\sigma_{VT}=\frac{q}{C_{ox}}\sqrt{\frac{NW_d}{3LW}}.$$

If all these acceptors acted at the interface, the weight would be 1 and the factor 3 would be absent. The depth weighting thus lowers the standard deviation by the factor $1/\sqrt3$.

## Problem 4. Eliminating the doping

**Task.** Express $\sigma_{VT}$ through $V_T+V_0$ and find the remaining prefactor.

**Solution.** Problem 1 gives $NW_d=C_{ox}(V_T+V_0)/q$. I insert this into the variance:

$$\sigma_{VT}^2=\frac{q^2}{C_{ox}^2}\,\frac{1}{3LW}\,\frac{C_{ox}(V_T+V_0)}{q}=\frac{q\,(V_T+V_0)}{3C_{ox}LW}.$$

I now write the capacitance as $C_{ox}=\varepsilon_{ox}/T_{inv}$. Here $\varepsilon_{ox}$ is a fixed reference permittivity, and $T_{inv}$ is the thickness that a layer of this permittivity needs to have the capacitance $C_{ox}$. Then

$$\boxed{\sigma_{VT}=B_{VT}\sqrt{\frac{T_{inv}(V_T+V_0)}{LW}},\qquad B_{VT}=\sqrt{\frac{q}{3\varepsilon_{ox}}}}$$

For the reference I use $\varepsilon_{ox}=\kappa_{ox}\varepsilon_0$ with an assumed $\kappa_{ox}$ of 3.9. This gives a $B_{VT}$ of 1.24 mV µm/(nm V)$^{1/2}$. In this unit $T_{inv}$ is entered in nm, $V_T+V_0$ in V and $LW$ in µm², and $\sigma_{VT}$ comes out in mV.

Neither $N$ nor $T_{inv}$ appears in $B_{VT}$. The doping still enters the abscissa, through $V_T$ and through the $\phi_B$ in $V_0$. When I plot $\sigma_{VT}$ against $\sqrt{T_{inv}(V_T+V_0)/(LW)}$, all devices that satisfy the premises lie on one straight line through the origin with slope $B_{VT}$.

## Problem 5. What uniform doping contributes

**Task.** I leave the first part of the body, $0<x<s$, free of acceptors and keep the density $N$ below it. The threshold condition $\psi_s=2\phi_B$ stays, with $\phi_B$ taken from $N$. What happens to the slope?

**Solution.** The depletion edge lies at $W_d>s$. An added sheet at depth $x$ again moves the edge by $-xD/(NW_d)$, since the density at the edge is $N$. The weight $1-x/W_d$ is therefore unchanged. The variance integral now starts at $s$:

$$\int_s^{W_d}\left(1-\frac{x}{W_d}\right)^2dx=\frac{W_d}{3}\left(1-\frac{s}{W_d}\right)^3.$$

The mean charge is smaller too, and Problem 1 becomes $V_T+V_0=qN(W_d-s)/C_{ox}$. I divide the variance by this mean and find the slope

$$B=\left(1-\frac{s}{W_d}\right)B_{VT}.$$

With $s=W_d/4$ the slope is $\tfrac34B_{VT}$. The value $\sqrt{q/(3\varepsilon_{ox})}$ thus belongs to the uniform profile, and a slope below it can come from acceptors that are kept away from the interface. From here on I return to uniform doping.

## Problem 6. The thickness of a high-permittivity stack

**Task.** The gate dielectric is an interlayer under an HfO$_2$ layer, and the gate is TiN. Find $T_{inv}$, and decide which permittivity belongs in $B_{VT}$.

**Solution.** I treat the gate as an equipotential without a depletion layer of its own. The two dielectric layers are then capacitors in series. The interlayer has thickness $t_i$ and, by assumption, the reference permittivity $\kappa_{ox}\varepsilon_0$. The upper layer has thickness $t_h$ and relative permittivity $\kappa_h$. So

$$\frac1{C_{ox}}=\frac{t_i}{\kappa_{ox}\varepsilon_0}+\frac{t_h}{\kappa_h\varepsilon_0},\qquad T_{inv}=t_i+\frac{\kappa_{ox}}{\kappa_h}\,t_h.$$

My model stack has the assumed values $t_i$ = 1 nm, $t_h$ = 2.5 nm and $\kappa_h$ = 20. It has a $T_{inv}$ of 1.49 nm.

The permittivity in $B_{VT}$ has to be the one that defines $T_{inv}$, because the variance contains the combination

$$B_{VT}^2\,T_{inv}=\frac{q}{3\varepsilon_{ox}}\cdot\frac{\varepsilon_{ox}}{C_{ox}}=\frac{q}{3C_{ox}}.$$

The reference cancels here. A different reference changes $B_{VT}$ and $T_{inv}$ together and leaves $\sigma_{VT}$ as it was. If I kept this $T_{inv}$ but put $\kappa_h$ into $B_{VT}$, I would multiply $\sigma_{VT}$ by the false factor $\sqrt{\kappa_{ox}/\kappa_h}$, which is 0.442 for the model stack.

## Problem 7. The work function offset and $V_0$

**Task.** The effective work function of the gate is offset from the conduction band edge of the body by an energy $\Delta$. Find $V_0$.

**Solution.** With $\chi$ the electron affinity of the body, the offset is defined by

$$\Phi_M=\chi+\Delta.$$

A positive $\Delta$ places the gate Fermi level below the conduction band edge at flat band. I take the intrinsic level at midgap, so that the p-type body with gap $E_g$ has the work function

$$\Phi_S=\chi+\frac{E_g}{2}+q\phi_B.$$

There is no charge in the dielectric, and any interface dipole is contained in the effective $\Phi_M$. The flat-band voltage is the work function difference divided by $q$:

$$V_{FB}=\frac{\Phi_M-\Phi_S}{q}=\frac{\Delta}{q}-\frac{E_g}{2q}-\phi_B.$$

The affinity has dropped out. The definition of $V_0$ yields

$$V_0=\frac{E_g}{2q}-\frac{\Delta}{q}-\phi_B.$$

At fixed doping and fixed stack, an increase of $\Delta$ raises $V_T$ by $\Delta/q$ and lowers $V_0$ by the same amount. Their sum stays constant, and so does $\sigma_{VT}$. A deterministic shift of the work function moves the mean threshold without changing its spread.

## Problem 8. The HfO$_2$/TiN model transistor

**Task.** Evaluate the spread for a device with $L$ = 30 nm and $W$ = 90 nm at 300 K, with the stack of Problem 6.

**Solution.** The remaining parameters are assumed: $N$ = 10¹⁸ cm$^{-3}$, $n_i$ = 10¹⁰ cm$^{-3}$, $E_g$ = 1.12 eV, a relative permittivity of the body of 11.7, and $\Delta$ = 0.2 eV. The results describe this model device. I go through the chain in order.

| Quantity | Value |
|---|---|
| $\phi_B$ | 0.476 V |
| $W_d$ | 35.1 nm |
| $V_{FB}$ | −0.836 V |
| $V_0$ | −0.116 V |
| $V_T$ | 0.358 V |
| $V_T+V_0$ | 0.242 V |

The offset is large enough to make $V_0$ negative, so $V_T+V_0$ is smaller than $V_T$. The boxed formula gives a $\sigma_{VT}$ of 14.4 mV. The area-independent product $\sigma_{VT}\sqrt{LW}$ is 0.746 mV µm.

For a second route I count acceptors. The depletion region under the gate holds on average $M=NW_dLW$ of them, here 94.8. I divide the result of Problem 3 by $V_T+V_0=qNW_d/C_{ox}$:

$$\frac{\sigma_{VT}}{V_T+V_0}=\frac{1}{\sqrt{3M}}.$$

This ratio is 0.0593, and multiplied by $V_T+V_0$ it returns the same standard deviation.

For two nominally identical, independent transistors the variances add. The difference of their thresholds has a standard deviation of $\sqrt2\,\sigma_{VT}$, which is 20.3 mV.

Next I check what happens if I forget $V_0$ and normalise with $T_{inv}V_T$. The apparent slope is then

$$B'=B_{VT}\sqrt{\frac{V_T+V_0}{V_T}}.$$

For the device above $B'$ is 1.02 mV µm/(nm V)$^{1/2}$. With the gate moved to the band edge, $\Delta=0$, and everything else kept, it is 1.54 in the same unit. The first value lies below $B_{VT}$ and the second above it, although the dopant fluctuations of the two devices are the same. The term $V_0$ removes this false dependence on the gate metal.

## Problem 9. A second device on the same line

**Task.** I change doping and stack together: $N$ = 2 × 10¹⁸ cm$^{-3}$ and $t_i$ = 2 nm, both assumed, with all other parameters from Problem 8. Does the slope survive?

**Solution.** I compute $\sigma_{VT}$ from the doping, with the formula of Problem 3, and keep $B_{VT}$ out of this step. The abscissa is $X=\sqrt{T_{inv}(V_T+V_0)/(LW)}$.

| Device | $T_{inv}$ (nm) | $V_T+V_0$ (V) | $X$ ((nm V)$^{1/2}$/µm) | $\sigma_{VT}$ (mV) |
|---|---|---|---|---|
| Problem 8 | 1.49 | 0.242 | 11.6 | 14.4 |
| Changed | 2.49 | 0.583 | 23.2 | 28.8 |

The line through the two points has the slope 1.24 mV µm/(nm V)$^{1/2}$, equal to $B_{VT}$. The changed device has the larger spread, and the normalisation assigns all of the increase to its larger $T_{inv}(V_T+V_0)$.

## Problem 10. Choosing the offset at a fixed threshold

**Task.** The stack, area and temperature are those of Problem 8, but now the threshold is prescribed as $V_T$ = 0.35 V. Compare the assumed offsets $\Delta$ = 0.1 eV and $\Delta$ = 0.25 eV.

**Solution.** The doping is now the unknown. I use $\phi_B$ as the variable, with $N=n_ie^{q\phi_B/(k_BT)}$. From Problems 1 and 7,

$$\phi_B+\frac{\sqrt{4\varepsilon_sqN\phi_B}}{C_{ox}}=V_T+\frac{E_g}{2q}-\frac{\Delta}{q}.$$

For $\phi_B>0$ both terms on the left rise with $\phi_B$, so there is at most one positive solution. A larger $\Delta$ lowers the right side and therefore lowers $\phi_B$ and $N$. The second term on the left is $qNW_d/C_{ox}=V_T+V_0$, and it falls as well. By the boxed formula $\sigma_{VT}$ has to fall with it.

The numerical solution gives:

| $\Delta$ (eV) | $N$ (cm$^{-3}$) | $V_0$ (V) | $V_T+V_0$ (V) | $\sigma_{VT}$ (mV) |
|---|---|---|---|---|
| 0.1 | 1.70 × 10¹⁸ | −0.0299 | 0.320 | 16.5 |
| 0.25 | 6.60 × 10¹⁷ | −0.155 | 0.195 | 12.9 |

The larger offset multiplies $\sigma_{VT}$ by 0.780. At equal spread the required area scales as $V_T+V_0$, because $LW=B_{VT}^2T_{inv}(V_T+V_0)/\sigma_{VT}^2$. The device with the larger offset could therefore reach the spread of the other with 0.608 of its area.

This completes the contrast with Problem 7. At fixed doping the offset shifts $V_T$ and leaves $\sigma_{VT}$ alone. At fixed $V_T$ a larger offset takes over part of the threshold from the dopant charge, and the spread shrinks along the line of slope $B_{VT}$.